**Fastest deposition–etch supercycle with a bounded nucleus radius**

The program searches for the fastest recipe of $N$ supercycles, each with $a$ deposition and $b$ etch cycles, that reaches film thickness $T$ while the largest possible nucleus radius stays below $L$. The film gains $G$ and loses $E$ per deposition and etch cycle; a nucleus is born with radius $s$ (called `seed` in the code), gains $g$ and loses $h$, with $s\ge g$. The formulas under test are $N=\lceil T/(aG-bE)\rceil$ and peak radius $s+(a-1)g+(N-1)\max(0,ag-bh)$. Assertions compare them with a cycle-by-cycle simulation that follows a nucleus born in every deposition cycle, and compare the shortened search with an exhaustive simulated search for 100 random processes and for the worked example. Further assertions cover the case in which no recipe exists and the lower time bound for recipes without accumulation. For the example the output gives $a=17$, $b=7$, $N=20$, a peak radius of 0.89 nm and a time of 7400 s. It also shows that 5% adverse errors in all four rates raise the peak of this recipe to 1.85 nm, and that a recipe designed for such errors takes 9200 s.

## Program and output

```python
# Fastest deposition/etch supercycle under a limit on the largest nucleus.
# A supercycle has a deposition cycles, then b etch cycles; it is run N times.
# Film: +G per deposition cycle, -E per etch cycle. Nucleus: born with radius
# seed, then +g per deposition cycle, -h per etch cycle, removed at zero.
# Result under test (seed >= g):
#   N = ceil(T/(a G - b E)),
#   peak radius = seed + (a-1) g + (N-1) max(0, a g - b h),
# and for each a the first admissible b is the fastest one.
# T is the target thickness, L the strict upper limit on the radius.
# Lengths are integers in units of 0.1 pm for the example; times are in s.
import math
import random
from collections import namedtuple
from scipy.constants import N_A

Process = namedtuple("Process", "G E g h seed td te ts")
Recipe = namedtuple("Recipe", "time peak a b N")


def peak_radius(p, a, b, N):
    return p.seed + (a - 1) * p.g + (N - 1) * max(0, a * p.g - b * p.h)


def largest_a(p, L):
    return (L - p.seed - 1) // p.g + 1 if L > p.seed else 0


def pruned_search(p, T, L):
    """Return best recipe, best recipe for each a, and number of trials."""
    rows, trials = [], 0
    for a in range(1, largest_a(p, L) + 1):
        b = 0
        while a * p.G > b * p.E:
            trials += 1
            gain = a * p.G - b * p.E
            N = -(-T // gain)
            peak = peak_radius(p, a, b, N)
            if peak < L:
                duration = N * (a * p.td + b * p.te + (p.ts if b else 0))
                rows.append(Recipe(duration, peak, a, b, N))
                break
            b += 1
    return (min(rows) if rows else None), rows, trials


def simulate(p, a, b, T, L=None):
    """Follow the film and one nucleus born in every deposition cycle."""
    film, nuclei, peak, clock, N = 0, [], 0, 0, 0
    while film < T:
        film_before = film
        for _ in range(a):
            film += p.G
            nuclei = [r + p.g for r in nuclei] + [p.seed]
            peak = max(peak, max(nuclei))
            clock += p.td
            if L is not None and peak >= L:
                return None
        if b:
            clock += p.ts
        for _ in range(b):
            film = max(0, film - p.E)
            nuclei = [r - p.h for r in nuclei if r > p.h]
            clock += p.te
        N += 1
        if film <= film_before:
            return None
    return Recipe(clock, peak, a, b, N)


def exhaustive_search(p, T, L):
    """Simulate every recipe in a box larger than the pruned search."""
    found = []
    a_top = max(1, largest_a(p, L)) + 2
    for a in range(1, a_top + 1):
        for b in range(a * p.G // p.E + 2):
            run = simulate(p, a, b, T, L)
            if run is not None:
                found.append(run)
    return min(found) if found else None


rng = random.Random(12)


def random_process():
    g = rng.randint(1, 6)
    return Process(rng.randint(3, 9), rng.randint(2, 6), g,
                   rng.randint(1, 9), g + rng.randint(0, 5),
                   rng.randint(1, 4), rng.randint(1, 4), rng.randint(0, 6))


# Peak radius and number of supercycles against the simulation.
peak_tests = 0
for _ in range(600):
    p = random_process()
    a, b, T = rng.randint(1, 9), rng.randint(0, 9), rng.randint(20, 60)
    run = simulate(p, a, b, T)
    gain = a * p.G - b * p.E
    assert (run is None) == (gain <= 0)
    if run is not None:
        assert run.N == -(-T // gain)
        assert run.peak == peak_radius(p, a, b, run.N)
        peak_tests += 1
assert peak_tests > 100

# Pruned search against exhaustive simulation.
search_tests, solvable = 100, 0
for _ in range(search_tests):
    p = random_process()
    T, L = rng.randint(20, 60), p.seed + rng.randint(1, 15)
    fast = pruned_search(p, T, L)[0]
    full = exhaustive_search(p, T, L)
    assert (fast is None) == (full is None)
    if fast is not None:
        assert (fast.time, fast.peak) == (full.time, full.peak)
        solvable += 1
assert 0 < solvable < search_tests

# No recipe below the bound when nuclei are not etched relatively faster.
impossible_tests = 0
while impossible_tests < 60:
    p = random_process()
    if p.h * p.G > p.E * p.g:
        continue
    T = rng.randint(20, 40)
    L = p.g * T // p.G + p.seed - p.g
    assert exhaustive_search(p, T, L) is None
    impossible_tests += 1

# A relatively faster nucleus etch is not sufficient for integer cycles.
small = Process(5, 6, 3, 4, 3, 1, 1, 0)
assert small.h * small.G > small.E * small.g
assert exhaustive_search(small, 40, 5) is None

# Worked example: 10000 length units are 1 nm.
NM = 10000
p = Process(G=500, E=500, g=400, h=1000, seed=2500, td=10, te=20, ts=60)
T, L = 10 * NM, 1 * NM
best, rows, trials = pruned_search(p, T, L)
full = exhaustive_search(p, T, L)
assert (best.time, best.peak) == (full.time, full.peak)
a_max = largest_a(p, L)
box = sum(-(-a * p.G // p.E) for a in range(1, a_max + 1))

# Lower time bound for recipes whose nuclei do not accumulate.
time_bound = (T * (p.td + p.g / p.h * p.te + p.ts / a_max)
              / (p.G - p.g * p.E / p.h))
for a in range(1, a_max + 1):
    for b in range(1, a * p.G // p.E + 1):
        if b * p.h >= a * p.g and a * p.G > b * p.E:
            assert simulate(p, a, b, T).time >= time_bound - 1e-6

print("INPUT film growth, film etch (nm/cycle):", p.G / NM, p.E / NM)
print("INPUT nucleus growth, etch (nm/cycle):", p.g / NM, p.h / NM)
print("INPUT seed radius, radius limit, target (nm):",
      p.seed / NM, L / NM, T / NM)
print("INPUT deposition, etch, switching times (s):", p.td, p.te, p.ts)
molar_mass, density = 79.87, 3.8  # g/mol and rough g/cm3 for TiO2
unit_volume = molar_mass / density / N_A * 1e21
print(f"INPUT TiO2 molar mass {molar_mass} g/mol, density {density} g/cm3")
print(f"one-unit hemisphere radius: "
      f"{(3 * unit_volume / (2 * math.pi)) ** (1 / 3):.3f} nm")
print("largest admissible a:", a_max)
print("recipes with positive film gain:", box, " tried after pruning:", trials)
print("best b for each a: a, b, N, peak (nm), film (nm), time (s)")
for r in rows:
    film = r.N * (r.a * p.G - r.b * p.E)
    print(f"  {r.a:2d} {r.b:2d} {r.N:3d} {r.peak / NM:.3f} "
          f"{film / NM:.3f} {r.time}")
gain = best.a * p.G - best.b * p.E
drift = best.a * p.g - best.b * p.h
print(f"OPTIMUM a={best.a}, b={best.b}, N={best.N}, time={best.time} s "
      f"= {best.time / 3600:.3f} h")
print(f"optimum: film gain {gain / NM:.4f} nm, a*g-b*h {drift / NM:.4f} nm"
      f" per supercycle")
print(f"optimum: peak {best.peak / NM:.3f} nm, left after an etch "
      f"{max(0, best.peak - best.b * p.h) / NM:.3f} nm")
print(f"time bound without accumulation: {time_bound:.1f} s")
only = simulate(p, 1, 0, T)
print(f"deposition alone: {only.N} cycles, peak {only.peak / NM:.3f} nm, "
      f"time {only.time} s")
print(f"nucleus etch rate below which none can help: "
      f"{p.g * p.E / p.G / NM:.4f} nm/cycle")
print("limit (nm): a, b, N, peak (nm), time (s)")
for tenths in (4, 6, 8, 10, 12, 14, 16):
    r = pruned_search(p, T, tenths * NM // 10)[0]
    print(f"  {tenths / 10:.1f}: {r.a}, {r.b}, {r.N}, "
          f"{r.peak / NM:.3f}, {r.time}")

# Sizes of effects left out of the nominal model.
bad = p._replace(G=p.G * 95 // 100, E=p.E * 105 // 100,
                 g=p.g * 105 // 100, h=p.h * 95 // 100)
bad_peak = peak_radius(bad, best.a, best.b, best.N)
bad_film = best.N * (best.a * bad.G - best.b * bad.E)
print(f"5% adverse rates, same recipe: peak {bad_peak / NM:.3f} nm, "
      f"film {bad_film / NM:.3f} nm")
safe = pruned_search(bad, T, L)[0]
safe_run = simulate(bad, safe.a, safe.b, T, L)
assert safe_run == safe
print(f"recipe for adverse rates: a={safe.a}, b={safe.b}, N={safe.N}, "
      f"peak {safe.peak / NM:.3f} nm, time {safe.time} s")
safe_film = safe.N * (safe.a * p.G - safe.b * p.E)
print(f"that recipe at nominal rates: peak "
      f"{peak_radius(p, safe.a, safe.b, safe.N) / NM:.3f} nm, "
      f"film {safe_film / NM:.3f} nm")
print(f"least nucleus etch rate without accumulation at optimum: "
      f"{best.a * p.g / best.b / NM:.4f} nm/cycle")
slow = pruned_search(p._replace(h=p.E), T, L)[0]
print(f"nuclei etched only at film rate: a={slow.a}, b={slow.b}, "
      f"N={slow.N}, time {slow.time} s")
late_N = -(-T // (gain - p.G))
late_time = late_N * (best.a * p.td + best.b * p.te + p.ts)
print(f"one lost film cycle per supercycle: N={late_N}, time {late_time} s")
peak_nm = best.peak / NM
nucleus_density = 1e-3  # rough number per nm2, equal to 1e11 per cm2
near = 1 - math.exp(-nucleus_density * math.pi * (2 * peak_nm) ** 2)
print(f"two merged peak nuclei: radius {2 ** (1 / 3) * peak_nm:.3f} nm")
print(f"chance of a neighbour within two radii at {nucleus_density} "
      f"per nm2: {100 * near:.2f} %")
print("tests: peak", peak_tests, " search", search_tests, " solvable",
      solvable, " impossible", impossible_tests)
print("all assertions hold")
```

Printed output:

```
INPUT film growth, film etch (nm/cycle): 0.05 0.05
INPUT nucleus growth, etch (nm/cycle): 0.04 0.1
INPUT seed radius, radius limit, target (nm): 0.25 1.0 10.0
INPUT deposition, etch, switching times (s): 10 20 60
INPUT TiO2 molar mass 79.87 g/mol, density 3.8 g/cm3
one-unit hemisphere radius: 0.255 nm
largest admissible a: 19
recipes with positive film gain: 190  tried after pruning: 102
best b for each a: a, b, N, peak (nm), film (nm), time (s)
   2  1 200 0.290 10.000 20000
   3  2 200 0.330 10.000 26000
   4  2 100 0.370 10.000 14000
   5  2  67 0.410 10.050 10050
   6  3  67 0.450 10.050 12060
   7  3  50 0.490 10.000 9500
   8  4  50 0.530 10.000 11000
   9  4  40 0.570 10.000 9200
  10  4  34 0.610 10.200 8160
  11  5  34 0.650 10.200 9180
  12  5  29 0.690 10.150 8120
  13  6  29 0.730 10.150 8990
  14  6  25 0.770 10.000 8000
  15  6  23 0.810 10.350 7590
  16  7  23 0.850 10.350 8280
  17  7  20 0.890 10.000 7400
  18  8  20 0.930 10.000 8000
  19  8  19 0.970 10.450 7790
OPTIMUM a=17, b=7, N=20, time=7400 s = 2.056 h
optimum: film gain 0.5000 nm, a*g-b*h -0.0200 nm per supercycle
optimum: peak 0.890 nm, left after an etch 0.190 nm
time bound without accumulation: 7052.6 s
deposition alone: 200 cycles, peak 8.210 nm, time 2000 s
nucleus etch rate below which none can help: 0.0400 nm/cycle
limit (nm): a, b, N, peak (nm), time (s)
  0.4: 4, 2, 100, 0.370, 14000
  0.6: 9, 4, 40, 0.570, 9200
  0.8: 14, 6, 25, 0.770, 8000
  1.0: 17, 7, 20, 0.890, 7400
  1.2: 20, 8, 17, 1.010, 7140
  1.4: 29, 12, 12, 1.370, 7080
  1.6: 28, 11, 12, 1.550, 6720
5% adverse rates, same recipe: peak 1.853 nm, film 8.800 nm
recipe for adverse rates: a=18, b=8, N=23, peak 0.964 nm, time 9200 s
that recipe at nominal rates: peak 0.930 nm, film 11.500 nm
least nucleus etch rate without accumulation at optimum: 0.0971 nm/cycle
nuclei etched only at film rate: a=15, b=12, N=67, time 30150 s
one lost film cycle per supercycle: N=23, time 8510 s
two merged peak nuclei: radius 1.121 nm
chance of a neighbour within two radii at 0.001 per nm2: 0.99 %
tests: peak 412  search 100  solvable 60  impossible 60
all assertions hold
```
